## Two-pulse echo modulation from one spin-half nucleus

### What symmetry fixes

An electron spin coupled to a nearby nucleus can give a spin echo whose height oscillates as the pulse separation $\tau$ is changed. The nucleus sees a different effective field for each of the two electron states. Write these fields as precession vectors $\omega_\alpha\mathbf n_\alpha$ (electron up) and $\omega_\beta\mathbf n_\beta$ (electron down), with unit vectors $\mathbf n$ and angular frequencies $\omega$. If the nucleus starts unpolarised, it brings no direction of its own. A common rotation of both vectors then cannot change the echo, which depends on their lengths and on the angle $\chi$ between them. The normalised echo $V$ is dimensionless, so the lengths enter multiplied by $\tau$:

$$V=F(\omega_\alpha\tau,\ \omega_\beta\tau,\ \chi). \tag{1}$$

If the vectors are parallel, the nuclear states are the same for both electron states, and the echo refocuses fully: $F=1$ at $\chi=0$. A second symmetry, the reversal of one precession, will fix the dependence on $\tau$ completely.

### The Hamiltonian

Let the static field $B_0$ point along $z$. The spin operators $\mathbf S$ (electron) and $\mathbf I$ (nucleus) are dimensionless, and Hamiltonians are divided by $\hbar$. The hyperfine coupling is $\sum_{ij}S_iA_{ij}I_j$. Terms with $S_x$ and $S_y$ connect electron levels separated by the large electron Zeeman frequency, and to leading order they are dropped. What remains is $S_z(A_{zx}I_x+A_{zy}I_y+A_{zz}I_z)$. Turning the nuclear axes about $z$ brings the transverse part onto $x$, and in the frame rotating at the microwave frequency

$$H=\Omega S_z+\omega_I I_z+A\,S_zI_z+B\,S_zI_x, \tag{2}$$

with $A=A_{zz}$ and $B^2=A_{zx}^2+A_{zy}^2$. Here $\Omega$ is the offset of the electron from the microwave frequency, and $\omega_I=-\gamma_nB_0$ is signed, negative for a proton.

For a point dipole the couplings follow from the magnetic moments $-g\mu_B\mathbf S$ and $\gamma_n\hbar\mathbf I$. The energy of two moments at separation $r\hat{\mathbf r}$ is $(\mu_0/4\pi r^3)[\boldsymbol\mu_1\cdot\boldsymbol\mu_2-3(\boldsymbol\mu_1\cdot\hat{\mathbf r})(\boldsymbol\mu_2\cdot\hat{\mathbf r})]$. The minus sign of the electron moment reverses the bracket, and division by $\hbar$ gives

$$T\,[3(\mathbf S\cdot\hat{\mathbf r})(\mathbf I\cdot\hat{\mathbf r})-\mathbf S\cdot\mathbf I],\qquad T=\frac{\mu_0 g\mu_B\gamma_n}{4\pi r^3}. \tag{3}$$

With $\hat{\mathbf r}=(\sin\theta,0,\cos\theta)$, the terms containing $S_z$ are

$$A=T(3\cos^2\theta-1),\qquad B=3T\sin\theta\cos\theta. \tag{4}$$

A contact coupling, if present, adds to $A$ and leaves $B$ unchanged.

Since $S_z$ commutes with $H$, we may set it to $\pm\tfrac12$. Apart from the offset, the nuclear Hamiltonians are

$$H_{\alpha,\beta}=\left(\omega_I\pm\tfrac A2\right)I_z\pm\tfrac B2I_x. \tag{5}$$

Each has the form $\omega\,\mathbf n\cdot\mathbf I$, with

$$\omega_{\alpha,\beta}=\sqrt{\left(\omega_I\pm\tfrac A2\right)^2+\tfrac{B^2}{4}},\qquad \mathbf n_{\alpha,\beta}=\frac{\left(\pm\tfrac B2,\ 0,\ \omega_I\pm\tfrac A2\right)}{\omega_{\alpha,\beta}}. \tag{6}$$

### The echo as a trace

The sequence is $\pi/2$ – $\tau$ – $\pi$ – $\tau$ – echo. The pulses are taken as ideal: they turn the electron about $x$ at every offset and are too short for the nucleus to move.

A thermal electron spin needs no high-temperature expansion. With $x=\hbar\omega_S/k_BT_{\rm temp}$, where $\omega_S$ is the electron Zeeman frequency, $e^{-xS_z}=\cosh(x/2)-2S_z\sinh(x/2)$, because $(2S_z)^2=1$. The part that can produce an echo is therefore proportional to $-S_z$, times the unit operator of the nucleus. Its constant prefactor will cancel.

The first pulse turns $-S_z$ into $S_y$, whose upper right element is $-i/2$. Let $U_\alpha=e^{-iH_\alpha\tau}$ and $U_\beta=e^{-iH_\beta\tau}$. After the first delay the two coherence blocks are

$$\rho_{\alpha\beta}=-\tfrac i2e^{-i\Omega\tau}U_\alpha U_\beta^\dagger,\qquad \rho_{\beta\alpha}=\tfrac i2e^{i\Omega\tau}U_\beta U_\alpha^\dagger. \tag{7}$$

The $\pi$ pulse exchanges them. The second delay multiplies the new $\alpha\beta$ block by $e^{-i\Omega\tau}U_\alpha$ on the left and $U_\beta^\dagger$ on the right:

$$\rho_{\alpha\beta}=\tfrac i2\,W,\qquad W=U_\alpha U_\beta U_\alpha^\dagger U_\beta^\dagger. \tag{8}$$

The offset has cancelled, so all electrons of an inhomogeneous line add in phase. The signal is

$$\langle S_y\rangle\propto \mathrm{Re}\,\mathrm{Tr}\,(i\rho_{\alpha\beta})=-\tfrac12\mathrm{Re}\,\mathrm{Tr}\,W .$$

At $\tau=0$, $W=1$ and the trace is 2. Dividing by that value removes the sign and the prefactor:

$$V=\tfrac12\mathrm{Tr}\,W. \tag{9}$$

The real part need not be written. A product of spin-half rotations is again a rotation, $w_0-i\mathbf w\cdot\boldsymbol\sigma$ with real $w_0$ and $\mathbf w$, and half its trace is $w_0$. For the same reason $\langle S_x\rangle\propto\mathrm{Re}\,(i\,\mathrm{Tr}\,W)=0$: there is no out-of-phase echo.

Equation (9) measures how far the two nuclear precessions fail to commute.

### Reversal symmetry gives the time dependence

Put $a=\omega_\alpha\tau/2$ and $b=\omega_\beta\tau/2$. Because $(\mathbf n\cdot\boldsymbol\sigma)^2=1$,

$$U_\alpha=\cos a-i\sin a\,\mathbf n_\alpha\cdot\boldsymbol\sigma,\qquad U_\beta=\cos b-i\sin b\,\mathbf n_\beta\cdot\boldsymbol\sigma. \tag{10}$$

In $W$, $U_\alpha$ and $U_\alpha^\dagger$ each occur once. Hence

$$V=X\cos^2a+Y\cos a\sin a+Z\sin^2a, \tag{11}$$

with coefficients that do not depend on $a$. Two facts restrict them.

- At $\sin a=0$, $U_\alpha=\pm1$ commutes with $U_\beta$, so $V=1$ and $X=1$.
- Reversing $a$ exchanges $U_\alpha$ and $U_\alpha^\dagger$. The trace becomes $\mathrm{Tr}[U_\alpha^\dagger U_\beta U_\alpha U_\beta^\dagger]=\mathrm{Tr}[U_\beta U_\alpha U_\beta^\dagger U_\alpha^\dagger]=\mathrm{Tr}\,W^\dagger$ by cyclic permutation. The trace is real, so $V$ is unchanged and $Y=0$.

Therefore $V=1-(1-Z)\sin^2a$. The same two facts hold for $b$: $1-Z$ is quadratic in $\cos b$ and $\sin b$, even in $b$, and zero at $\sin b=0$. It must equal $C\sin^2b$, where $C$ depends on $\chi$ alone.

To find $C$, take $a=b=\pi/2$. Then each $U$ is $-i\,\mathbf n\cdot\boldsymbol\sigma$, the four factors of $\pm i$ multiply to 1, and

$$V=\tfrac12\mathrm{Tr}\left[(\mathbf n_\alpha\cdot\boldsymbol\sigma)(\mathbf n_\beta\cdot\boldsymbol\sigma)\right]^2=\tfrac12\mathrm{Tr}\left[\cos\chi+i(\mathbf n_\alpha\times\mathbf n_\beta)\cdot\boldsymbol\sigma\right]^2=\cos^2\chi-\sin^2\chi .$$

This is $1-2\sin^2\chi$, so $C=2\sin^2\chi$. With $k=\sin^2\chi$,

$$V(\tau)=1-2k\,\sin^2\frac{\omega_\alpha\tau}{2}\,\sin^2\frac{\omega_\beta\tau}{2}. \tag{12}$$

The vectors (6) lie in the $xz$ plane, and their cross product has the $y$ component

$$\frac{(\omega_I+\frac A2)(-\frac B2)-\frac B2(\omega_I-\frac A2)}{\omega_\alpha\omega_\beta}=-\frac{B\omega_I}{\omega_\alpha\omega_\beta},$$

since the terms in $AB$ cancel. Its square is the depth parameter:

$$k=\left(\frac{B\,\omega_I}{\omega_\alpha\omega_\beta}\right)^2. \tag{13}$$

### The four frequencies

Use $\sin^2(u/2)=(1-\cos u)/2$ for both factors in (12):

$$V=1-\frac k2\left[1-\cos\omega_\alpha\tau-\cos\omega_\beta\tau+\cos\omega_\alpha\tau\cos\omega_\beta\tau\right].$$

The last product is half the sum of the cosines of $\omega_\pm\tau$, where $\omega_\pm=\omega_\alpha\pm\omega_\beta$. Thus

$$V=1-\frac k4\left[2-2\cos\omega_\alpha\tau-2\cos\omega_\beta\tau+\cos\omega_+\tau+\cos\omega_-\tau\right]. \tag{14}$$

The constant is $1-k/2$. Each nuclear frequency has amplitude $+k/2$; the sum and difference each have amplitude $-k/4$. The opposite sign distinguishes combination lines from fundamentals in a phase-sensitive cosine transform, provided the origin of $\tau$ is known to a small fraction of the period of the sum line. With pulses of finite length the effective delay is longer than the gap between the pulse edges, and this shift must be corrected first.

The depth has a direct meaning in terms of transitions. A nuclear state along $\mathbf n_\alpha$ overlaps the two states along $\pm\mathbf n_\beta$ with probabilities $\cos^2(\chi/2)$ and $\sin^2(\chi/2)$. Four times their product is $\sin^2\chi=k$. An electron flip must therefore reach both nuclear states for modulation to appear, and the pulse must be broad enough in frequency to drive both branches.

### Limits and inversion

**No modulation.** By (13), $V=1$ at all $\tau$ if $B=0$, when both fields lie along $z$. It is also 1 if $\omega_I=0$, when the two fields are opposite and both precessions share one axis. Modulation needs competition between the Zeeman field and a tilted hyperfine field.

**Short delays.** For $\omega_{\alpha}\tau,\omega_\beta\tau\ll1$, replace each sine in (12) by its argument:

$$1-V\simeq 2k\,\frac{\omega_\alpha^2\omega_\beta^2\tau^4}{16}=\frac{B^2\omega_I^2\tau^4}{8}. \tag{15}$$

The secular coupling $A$ has dropped out at this order.

**Weak coupling.** Let $|A|,|B|\ll|\omega_I|$. Expanding the root in (6) gives

$$\omega_{\alpha,\beta}\simeq\left|\omega_I\pm\tfrac A2\right|+\frac{B^2}{8|\omega_I|}. \tag{16}$$

The shifts by $A/2$ are opposite, so

$$\omega_+\simeq2|\omega_I|+\frac{B^2}{4|\omega_I|},\qquad |\omega_-|\simeq|A|,\qquad k\simeq\frac{B^2}{\omega_I^2}. \tag{17}$$

The sum line thus measures $B$ through a small shift from twice the Zeeman frequency, while the difference measures $|A|$. For a point dipole at fixed angle and field, $k\propto r^{-6}$: doubling the distance divides the depth by 64.

**Strong secular coupling.** If $|A|\gg|\omega_I|,|B|$, both nuclear frequencies are near $|A|/2$. To leading order $\omega_\alpha\omega_\beta\simeq A^2/4$, and (13) gives $k\simeq16B^2\omega_I^2/A^4$. The depth is small again, because the hyperfine field now holds both axes close to one line.

**Full depth.** Between these limits the axes can be perpendicular. From (6), $\mathbf n_\alpha\cdot\mathbf n_\beta=(\omega_I^2-A^2/4-B^2/4)/(\omega_\alpha\omega_\beta)$, so $k=1$ when

$$4\omega_I^2=A^2+B^2, \tag{18}$$

provided $B$ and both nuclear frequencies are nonzero.

**Couplings from frequencies.** Squaring (6), then subtracting and adding, gives

$$A=\frac{\omega_\alpha^2-\omega_\beta^2}{2\omega_I},\qquad B^2=2(\omega_\alpha^2+\omega_\beta^2)-4\omega_I^2-A^2. \tag{19}$$

These hold at any coupling strength within (2). Equation (14) is unchanged if $\alpha$ and $\beta$ are exchanged, so the echo alone does not fix the sign of $A$.

**Several nuclei.** If the nuclei do not interact with each other, $U_\alpha$ and $U_\beta$ are products over nuclei. The trace in (9) factorises, and after normalisation $V=\prod_jV_j$.

### A proton near an interface dangling bond

Consider a P$_b$-type centre, a silicon dangling bond at the (111)Si/SiO$_2$ interface, with one proton on the oxide side. The model takes $B_0=350$ mT along the interface normal, $g=2.00$, $r=0.35$ nm, $\theta=40^\circ$ and no contact coupling. Frequencies below are ordinary frequencies $\nu=\omega/2\pi$, and the couplings are likewise divided by $2\pi$.

The electron frequency is 9.80 GHz and $\nu_I=-14.902$ MHz. Equation (3) gives $T=1.842$ MHz. With $\cos^2 40^\circ=0.587$ and $\sin40^\circ\cos40^\circ=0.492$, (4) gives $A=1.401$ MHz and $B=2.721$ MHz. Keeping one more digit in the intermediate values,

$$\nu_\alpha=\sqrt{(-14.9021+0.7004)^2+1.3605^2}=14.267\ \text{MHz},$$

$$\nu_\beta=\sqrt{(-14.9021-0.7004)^2+1.3605^2}=15.662\ \text{MHz}.$$

The sum is 29.928 MHz and the absolute difference 1.395 MHz. The sum lies 0.124 MHz above $2|\nu_I|$, as (17) predicts: $2.721^2/(4\times14.902)=0.124$ MHz. The depth parameter is

$$k=\left(\frac{2.721\times14.902}{14.267\times15.662}\right)^2=0.0329 .$$

Each fundamental has amplitude 0.0165 and each combination $-0.0082$. At $\tau=100$ ns the echo is 0.940; at 500 ns it is 0.997; at 1000 ns it is 0.972. Full revivals occur at multiples of $1/\nu_\alpha=70.1$ ns and of $1/\nu_\beta=63.9$ ns, so a single unlucky delay can hide the proton.

The slow variation is a beat. Since $2\sin a\sin b=\cos(a-b)-\cos(a+b)$, (12) can be written

$$V=1-\frac k2\left[\cos\frac{\omega_-\tau}{2}-\cos\frac{\omega_+\tau}{2}\right]^2. \tag{20}$$

When $|\nu_-|\tau$ is an integer, the fast oscillation can reach a loss near $2k=0.066$. When it is a half-integer, the first cosine vanishes and the loss at that delay cannot exceed $k/2=0.016$; at nearby delays the peaks of the fast oscillation stay close to this value. On a grid of 0.1 ns up to 2000 ns, the lowest echo is 0.934 at 1437 ns. There $\nu_\alpha\tau=20.5$ and $\nu_\beta\tau=22.5$, so both squared sines are close to 1.

For the same position and couplings, (18) requires $|\nu_I|=\tfrac12\sqrt{1.401^2+2.721^2}=1.53$ MHz, or a field of 35.9 mT (359 G). Lowering the field from 350 mT towards this value deepens the modulation, at the price of a lower electron frequency; below it the depth falls again.

### What a real interface changes

The electron frequency lies in the microwave X band, and the temperature is taken as 10 K where it is needed. The proton position is a model choice, not an observed structure. A proton bonded to the dangling bond itself would remove the unpaired electron; the proton here is a neighbour.

The point electron is a serious simplification. Replacing it by two equal lobes at $\pm0.10$ nm along the normal, and averaging their dipolar couplings, gives $A=0.716$ MHz, $B=3.221$ MHz and $k=0.0457$. The depth rises by 39% relative to the point model, and $A$ falls by about half. A distance inferred from (4) at the known angle is therefore also in error. In this two-lobe model the true 0.35 nm would be read as 0.44 nm from $A$, but as 0.33 nm from $B$ or from the depth, which agree because $k\simeq B^2/\omega_I^2$ in weak coupling. These figures show only the size of the effect, which depends on the assumed spin distribution: with 70% of the spin in the lobe on the oxide side, $k$ becomes 0.069, about twice the point value.

Oxide disorder spreads the distance. For a Gaussian spread with standard deviation 5% at fixed angle, the oscillating terms were averaged numerically with weight $k(r)$. At $\tau=2000$ ns the surviving fractions are 0.53 for $\nu_\alpha$, 0.29 for $\nu_\beta$, 0.85 for the sum and 0.05 for the difference. Equation (16) explains the order. The first-order shifts cancel in the sum and add in the difference. For $\nu_\alpha$ the changes from $A$ and $B^2$ oppose each other; for $\nu_\beta$ they reinforce.

Finite pulses also matter. Take rectangular pulses of 16 and 32 ns, whose nutation frequency is 15.6 MHz, about half the 29.9 MHz over which the electron transitions are spread. The density matrix was propagated through them and averaged over a Gaussian line with standard deviation 4 MHz. The signal, at a fixed detection point near the echo maximum, was divided by that without hyperfine coupling and fitted at the four known frequencies for $\tau$ between 0.3 and 2.3 µs. Relative to ideal pulses, the amplitudes, each measured against the fitted constant, are 0.79 and 0.78 for the fundamentals, 0.94 for the sum and 0.62 for the difference. The ratios $2:2:1:1$ of (14) therefore fail with such pulses, and a depth read from one line would be biased by an amount that depends on the line. The four factors hold for detection at a single point; integrating the signal over the echo changes them.

Natural silicon adds other nuclei. Consider lattice sites in the silicon half-space between 0.3 and 1.5 nm from the centre, each holding $^{29}$Si with probability 4.7%. With dipolar coupling alone, the sum of their mean values of $2k$ is 0.009, against 0.066 for the proton. This leaves out contact coupling, the dangling-bond atom itself and its three nearest silicon neighbours, so it does not describe centres with a strongly coupled $^{29}$Si. The cutoff matters: in the same point-dipole model, which is poor at so short a distance, the three nearest neighbours alone would add 0.040.

Two approximations are safe here. Diagonalising the four-level Hamiltonian with the full dipolar tensor moves the nuclear frequencies by less than 0.04 kHz. The thermal nuclear polarisation at 10 K is $3.6\times10^{-5}$. Phase-memory decay is not small: if it is exponential with an assumed time of 5 µs, it multiplies the echo at $\tau=1$ µs by $e^{-2/5}=0.67$. This loss is far larger than the modulation, but it is smooth in $\tau$, which allows the oscillation to be separated from it when the signal-to-noise ratio suffices.

Numbers in the example were calculated in double precision.
